NULL SPACE OF THE COLLISION OPERATOR AND THE SOLVABILITY CONDITION

Conventions
- Single-particle states i have energy Eᵢ and velocity vᵢ. Equilibrium: f₀ = 1/(e^((E−μ)/kT) + 1).
- Thermal weight: w = −∂f₀/∂E = f₀(1−f₀)/kT > 0.
- Small deviation: f = f₀ + wΦ, with Φ an energy.
- Inner product of real functions: (A,B) = Σᵢ AᵢBᵢ per unit area. For the nine-state model below it is the plain sum.
- A uniform field ℰ along x acts on carriers of charge q. Collisions change f at the rate −PΦ.

Since ∂f₀/∂kₓ = −ħvₓw, the Boltzmann equation to first order in ℰ is

w ∂Φ/∂t + PΦ = Xℰ, X = q vₓ w.

The current density is j = q(vₓ, wΦ) = (X,Φ). A steady state requires PΦ = Xℰ.

PROBLEM 1. The operator from its collisions

Carriers collide in pairs, 1 + 2 ⇄ 3 + 4, among four distinct states with E₁ + E₂ = E₃ + E₄. The rate constant Γ > 0 is the same in both directions. Linearise the net rate and show that P is symmetric and positive semidefinite.

Solution

The net forward rate is

R = Γ[f₁f₂(1−f₃)(1−f₄) − f₃f₄(1−f₁)(1−f₂)].

In equilibrium f/(1−f) = e^(−(E−μ)/kT). The ratio of the two products is then e^(−(E₁+E₂−E₃−E₄)/kT) = 1, so both products equal a common value B > 0 and R = 0.

To first order, R = ΓB times the change of the logarithm of that ratio. For each state

δ ln[f/(1−f)] = δf/[f₀(1−f₀)] = wΦ/(kT w) = Φ/kT.

States 1 and 2 enter with plus, 3 and 4 with minus:

R = K(Φ₁ + Φ₂ − Φ₃ − Φ₄), K = ΓB/kT > 0.

Number the collisions by r, counting each forward–reverse pair once. Let the vector aᵣ hold +1 at states 1 and 2, −1 at 3 and 4, and 0 elsewhere. Then R = Kᵣ(aᵣ·Φ), with the dot a plain sum over states. State i loses population at the rate aᵣᵢR, hence

P = Σᵣ Kᵣ aᵣaᵣᵀ.

This matrix is symmetric. Its quadratic form, Φ·PΦ = Σᵣ Kᵣ(aᵣ·Φ)², is a sum of non-negative terms.

Elastic impurity scattering 1 ⇄ 2 has the same structure. There f₁(1−f₂) − f₂(1−f₁) = f₁ − f₂ = w(Φ₁−Φ₂) at equal energy, so aᵣ holds one +1 and one −1, with K = Γw.

PROBLEM 2. The null space

(a) Find all Φ with PΦ = 0.
(b) Nine states have k = (kₓ, k_y) with each component −1, 0 or 1, and energy proportional to k². Five collisions act, all with the same assumed strength K:
- four unit squares, (0,0) + (a,b) ⇄ (a,0) + (0,b), with a, b = ±1;
- one diamond, (1,0) + (−1,0) ⇄ (0,1) + (0,−1).
Find the null space, first with and then without the diamond.

Solution

(a) If PΦ = 0, then Σᵣ Kᵣ(aᵣ·Φ)² = 0. Each Kᵣ is positive, so aᵣ·Φ = 0 for every r. Conversely, aᵣ·Φ = 0 for every r gives PΦ = 0. Therefore

PΦ = 0 ⇔ Φ₁ + Φ₂ = Φ₃ + Φ₄ in every collision that occurs.

The null space is the set of collisional invariants.
- Φ = 1 belongs to it because particle number is conserved.
- Φ = E belongs to it because energy is conserved.
- Φ = ħkₓ and ħk_y belong to it if every collision conserves total crystal momentum without a reciprocal lattice vector.
- An elastic impurity collision demands Φ₁ = Φ₂. It keeps 1 and E, and it removes any component of k that it changes.

(b) Each collision conserves number, k and k². The functions 1, kₓ, k_y and k² are therefore null vectors, and they are linearly independent on the nine states. Diagonalising P gives the eigenvalues

0, 0, 0, 0, K, 3K, 3K, 4K, 9K.

The null space has dimension four, so these four functions span it.

Without the diamond, kₓ² − k_y² is a fifth invariant. On a unit square the pair (0,0), (a,b) sums to 0 + 0, and the pair (a,0), (0,b) sums to 1 − 1. On the diamond the two sides are 2 and −2, so the diamond removes it. The list of invariants thus depends on which collisions act, and the conservation laws put into the rates give a lower bound on its length.

PROBLEM 3. The solvability condition

(a) For a finite set of states, show that PΦ = X has a solution if and only if X is orthogonal to every collisional invariant.
(b) Show that the steady current does not depend on which solution is taken.
(c) In the nine-state model, decide for the sources X = kₓ(3k_y² − 2) and X = kₓ.

Solution

(a) Necessity. Let PΦ = X and Pψ = 0. By symmetry

(ψ,X) = (ψ,PΦ) = (Pψ,Φ) = 0.

Sufficiency. Take orthonormal eigenvectors uₘ of P with eigenvalues λₘ. If X is orthogonal to the null space, its expansion contains uₘ with λₘ > 0 alone, and

Φ = Σ uₘ(uₘ·X)/λₘ + ψ, sum over λₘ > 0,

solves the equation for any invariant ψ.

For a continuum of states the necessity proof stands, provided the integrals exist. The sufficiency proof carries over, with √w Φ as the unknown, if (X,X/w) is finite and the spectrum of w^(−1/2) P w^(−1/2) is separated from zero by a gap, apart from the null space.

(b) Two solutions differ by an invariant ψ. Their currents differ by (X,ψ), which vanishes by the solvability condition.

(c) The first source equals −2kₓ at k_y = 0 and kₓ at k_y = ±1. Its sum with kₓ is −4 + 4 = 0. It is odd in kₓ and even in k_y, so it is also orthogonal to 1, k_y and k². A solution exists. Applying the five collisions gives PX/K = 3X, so

Φ = (1/3)X/K + any invariant.

The second source has kₓ·kₓ = 6 ≠ 0. No Φ satisfies PΦ = kₓ.

PROBLEM 4. What happens when the condition fails

(a) Let one invariant ψ overlap with X, and let ψ be w-orthogonal to all other invariants: (ψ,wψ′) = 0. The others have (X,ψ′) = 0. Find the singular part of the conductivity.
(b) Extend the result to several overlapping invariants.
(c) Check it in the nine-state model with w = K = 1 and X = kₓ(3k_y² − 1).

Solution

(a) Split Φ = cψ + χ with (ψ,wχ) = 0. Take the inner product of the Boltzmann equation with ψ. The collision term drops out because (ψ,PΦ) = (Pψ,Φ) = 0:

(ψ,wψ) dc/dt = (ψ,X)ℰ.

No collision limits c. The rest obeys

w ∂χ/∂t + Pχ = X⊥ℰ, X⊥ = X − wψ (ψ,X)/(ψ,wψ).

By construction (ψ,X⊥) = 0. For any other invariant, (ψ′,X⊥) = 0 as well, so χ has a steady solution under the conditions of Problem 3. The divergence sits in c.

For a field growing as e^(st), s > 0, one has c = (ψ,X)ℰ/[s(ψ,wψ)]. With j = (X,Φ),

σ(s) = D/s + σ_reg(s), D = (X,ψ)²/(ψ,wψ).

For fields e^(−iωt), replace s by −iω + 0⁺. Then D/s becomes iD/(ω + i0⁺), whose real part is πD δ(ω). D is the Drude weight in this convention. If D > 0, the dc conductivity is infinite.

(b) Choose a basis ψₘ of the null space with (ψₘ,wψₙ) = 0 for m ≠ n. The steps of (a) then hold for each member, and

D = Σₘ (X,ψₘ)²/(ψₘ,wψₘ).

√w ψₘ are orthogonal vectors, so Bessel's inequality applied to X/√w gives

D ≤ D_tot = (X,X/w).

For s far above all collision rates, Φ → Xℰ/(ws) and sσ(s) → D_tot. Collisions therefore leave the part D of the total weight at zero frequency and broaden the part D_tot − D.

(c) Write X = kₓ + kₓ(3k_y² − 2). The first term is an invariant with squared norm 6. The second is the eigenvector of Problem 3 with eigenvalue 3 and squared norm 12. Hence

σ(s) = 6/s + 12/(s + 3).

The formula gives the same weight: (X,kₓ) = 6, (kₓ,kₓ) = 6, D = 36/6 = 6. The total weight is 18.

PROBLEM 5. Overlap of current and momentum in graphene

Model: two bands s = ±1 with E = sħvk, k measured from the valley point, velocity sv k/|k|, and fourfold spin and valley degeneracy. Let n = n_e − n_h be the density of electrons minus that of holes, and u the sum of their energy densities. Carriers have q = −e, and p = ħk. Evaluate (X,pₓ), (pₓ,wpₓ) and D_tot.

Solution

Sums over states become 4 Σₛ ∫d²k/(2π)². Angular averaging of cos²θ gives 1/2. Write w₊ and w₋ for w at energies +ħvk and −ħvk.

Overlap:

(vₓ, wpₓ) = (1/π) ∫₀^∞ dk ħv k² (w₊ − w₋).

In the conduction band ħv w₊ = −df₀/dk. Integrating by parts turns the first term into (2/π)∫k f₀ dk = n_e. With 1 − f₀ as hole occupation, the second gives n_h. Hence

(X,pₓ) = q(n_e − n_h) = qn.

Norm of the momentum:

M = (pₓ,wpₓ) = (1/π) ∫₀^∞ dk ħ²k³ (w₊ + w₋).

The same integration by parts gives 3ħ/(πv) times ∫k²(f_e + f_h) dk, where f_e and f_h are the electron and hole occupations. Since u = (2ħv/π) ∫k²(f_e + f_h) dk,

M = 3u/(2v²).

Total weight:

D_tot = q²(vₓ,wvₓ) = (q²v²/π) ∫₀^∞ dk k (w₊ + w₋).

With η = μ/kT, the integral equals [ln(1+e^η) + ln(1+e^(−η))] kT/(ħ²v²), so

D_tot = (2e²kT/πħ²) ln[2cosh(η/2)].

To fix η from n, define n_T = (2/π)(kT/ħv)² and Gₘ(η) = ∫₀^∞ xᵐ dx/(e^(x−η)+1). Then

n = n_T[G₁(η) − G₁(−η)],
u = n_T kT[G₂(η) + G₂(−η)].

If p is an invariant and no other invariant overlaps with the current, Problem 4 gives

D = e²n²/M = 2e²n²v²/(3u).

The invariants 1 and E are even under k → −k, while vₓ is odd. Their overlaps with X vanish at every n.

PROBLEM 6. Charge neutrality

Take T = 300 K and model carrier–carrier collisions by

PΦ = (w/τ)(Φ − ΠΦ),

where Π is the w-orthogonal projection on the span of 1, E, pₓ and p_y. The relaxation time is assumed to be τ = 0.1 ps.
(a) Check the null space and solve for the dc conductivity at n = 0.
(b) Replace the field by a temperature gradient at μ = 0. Does a steady state exist?

Solution

(a) PΦ = 0 means Φ = ΠΦ, so the null space is the chosen span. P is symmetric because Π is w-orthogonal.

At neutrality η = 0 and (X,pₓ) = qn = 0. The overlaps with 1 and E vanish by parity, and the one with p_y by the angular integral. X is orthogonal to all invariants, so PΦ = Xℰ is solvable. Since Πvₓ = 0,

Φ = qτvₓℰ + any invariant,
σ = (X,Φ)/ℰ = D_tot τ = (2 ln 2/π)(e²/ħ)(kTτ/ħ).

For the assumed τ this is σ = 0.422 mS per square. Carrier–carrier collisions alone give a finite resistance here although they conserve momentum. The field drives electrons and holes in opposite directions, the total momentum stays zero, and the current can relax.

(b) A slowly varying T(x) gives the drift term vₓ ∂f₀/∂x = w vₓ(E/T) ∂T/∂x at μ = 0. The source becomes −w vₓ(E/T) ∂T/∂x. In both bands Evₓ = v²pₓ, so the source is

−(v²/T)(∂T/∂x) w pₓ.

Its inner product with pₓ is −(v²M/T) ∂T/∂x = −(3u/2T) ∂T/∂x ≠ 0. No steady uniform solution exists. The same operator at the same density thus passes the condition for an electric field and fails it for a temperature gradient.

PROBLEM 7. Density n = 10¹² cm⁻²

Keep T and the model operator with the same τ, and assume v = 10⁶ m/s. A constant field is switched on at t = 0. Find the current and the weights, and compare with neutrality.

Solution

Now (X,pₓ) = qn ≠ 0, and PΦ = Xℰ has no solution. Following Problem 4, set Φ = c pₓ + χ with χ w-orthogonal to pₓ:

M dc/dt = qnℰ, so c = qnℰt/M;
w ∂χ/∂t + wχ/τ = qw(vₓ − npₓ/M)ℰ, so χ = qτ(1 − e^(−t/τ))(vₓ − npₓ/M)ℰ.

The current is

j = [D t + (D_tot − D) τ(1 − e^(−t/τ))]ℰ.

The first term grows without limit. The second saturates.

Numbers: n_T = 9.82 × 10¹⁰ cm⁻². Solving n = n_T[G₁(η) − G₁(−η)] gives η = 4.14, or μ = 107 meV. The weights are in mS/ps:

Quantity | n = 0 | n = 10¹² cm⁻²
D_tot | 4.22 | 12.7
D (momentum) | 0 | 11.3
D_tot − D | 4.22 | 1.43

At the finite density the invariant holds 88.8 % of the total weight. This part forms the δ-function at ω = 0. The remaining part has a Lorentzian real conductivity of half width 1/τ, and its dc value is 0.143 mS.

The split between D and D_tot − D depends on n, T and v, and τ does not enter it.

PROBLEM 8. A weak leak of momentum

Add elastic isotropic scattering, γw(Φ − Φ̄), where Φ̄ is the average of Φ over angle at fixed energy. Find the dc conductivity at both densities. Evaluate it for assumed momentum lifetimes 1/γ of 1, 10 and 100 ps, with τ unchanged.

Solution

The added term annihilates 1 and E, since they do not depend on angle. For pₓ the average vanishes, and the term gives γwpₓ ≠ 0. Momentum leaves the null space. The source X is orthogonal to 1 and E, so a steady state exists at every n.

With Φ = c pₓ + χ as before, c and χ separate:

γM c = qnℰ,
(1/τ + γ)χ = q(vₓ − npₓ/M)ℰ.

The dc conductivity is

σ = D/γ + (D_tot − D)/(1/τ + γ).

As γ → 0, the first term diverges if n ≠ 0 and is absent if n = 0. The second tends to the regular conductivity of Problems 6 and 7.

1/γ (ps) | σ at n = 0 (mS) | σ at n = 10¹² cm⁻² (mS)
1 | 0.384 | 11.4
10 | 0.418 | 113
100 | 0.421 | 1130

From the first row to the last, σ grows by a factor 1.10 at neutrality and by a factor 98.9 at the finite density. At neutrality the current is orthogonal to momentum, and the collision time τ sets σ as γ → 0. At n = 10¹² cm⁻² the current overlaps with momentum, and in the same limit σ follows D/γ: the lifetime of the nearly conserved quantity sets the conductivity.